# How many carriers does the gate overdrive induce in a thin-film transistor?: a program that tests the result

```python
"""Carriers induced in a thin-film transistor: n = C * V_ov / q.

C    gate capacitance per area, V_ov  gate voltage beyond threshold (magnitude),
q    elementary charge,         n     added carriers per area (free and trapped).
The formula is tested against holes counted in a solution of Poisson's equation
for an organic film on an oxide.  Further effects are then sized.
Potentials phi are hole-attracting (positive for a negative gate), in volts.
Lengths in the Poisson solver are in nm, densities in nm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
temperature = 300.0
kT = const.k * temperature / q                 # eV
capacitance = 10e-9                            # F/cm2
overdrive = 20.0                               # V

# ---- the simple result
charge = capacitance * overdrive               # C/cm2
n_simple = charge / q                          # cm^-2
assert f"{n_simple:.2e}" == "1.25e+12"

# ---- example device (rough typical values)
eps_oxide, eps_film = 3.9, 3.0
film_nm = 50.0
sites = 3.0                                    # nm^-3, i.e. 3e21 cm^-3
level_offset = 0.6                             # eV, centre of states to Fermi level
eps0_cm = const.epsilon_0 / 100                # F/cm
oxide_nm = eps_oxide * eps0_cm / capacitance * 1e7
q_over_eps0 = q / const.epsilon_0 * 1e9        # V nm
threshold_sheet = 1e10                         # cm^-2, defines threshold


def make_density(width):
    """Hole density (nm^-3) against phi for a Gaussian density of states."""
    energy = np.linspace(-9 * width, 9 * width, 1601)
    weight = np.exp(-energy**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
    phi = np.linspace(-0.5, 2.5, 1501)
    filled = expit((phi[:, None] - level_offset - energy[None, :]) / kT)
    log_p = np.log(sites * trapezoid(weight * filled, energy, axis=1))
    spline = CubicSpline(phi, log_p)
    return lambda v: np.exp(spline(np.minimum(np.maximum(v, -0.5), 2.5)))


def solve_film(phi_back, density, dense=False):
    """Integrate Poisson's equation from the free surface to the oxide."""
    def rhs(x, y):
        return [y[1], q_over_eps0 / eps_film * float(density(y[0]))]
    return solve_ivp(rhs, (0, film_nm), [phi_back, 0.0], method="LSODA",
                     rtol=1e-9, atol=1e-12, dense_output=dense)


def gate_voltage(phi_back, density):
    phi_s, slope = solve_film(phi_back, density).y[:, -1]
    return phi_s + slope * eps_film / eps_oxide * oxide_nm


def sheet_from_field(phi_back, density):
    slope = solve_film(phi_back, density).y[1, -1]
    return eps_film * slope / q_over_eps0 * 1e14


def count_holes(phi_back, density):
    """Count holes by integrating their density over depth."""
    sol = solve_film(phi_back, density, dense=True)
    depth = np.concatenate(([0.0], np.geomspace(1e-3, film_nm, 4000)))
    position = np.clip(film_nm - depth, 0, film_nm)
    p = density(sol.sol(position)[0])
    running = cumulative_trapezoid(p, depth, initial=0)
    half_depth = np.interp(0.5 * running[-1], running, depth)
    return running[-1] * 1e14, sol.y[0, -1], half_depth, p[0]


def added_holes(width):
    density = make_density(width)
    back_th = brentq(lambda b: sheet_from_field(b, density) - threshold_sheet,
                     -0.4, 0.6)
    v_th = gate_voltage(back_th, density)
    back_on = brentq(lambda b: gate_voltage(b, density) - v_th - overdrive,
                     -0.4, 0.6)
    n_th, phi_th, _, _ = count_holes(back_th, density)
    n_on, phi_on, half_depth, p_surface = count_holes(back_on, density)
    return n_on - n_th, phi_on - phi_th, half_depth, p_surface, phi_on


def dilute_density(phi, width):
    return sites * np.exp(width**2 / (2 * kT**2) + (phi - level_offset) / kT)


results = {}
for width in (0.10, 0.05):
    results[width] = added_holes(width)
    n_count, bending = results[width][:2]
    n_corrected = capacitance * (overdrive - bending) / q
    assert abs(n_count / n_corrected - 1) < 1e-3    # quadrature and ODE error
    assert 0 < 1 - n_count / n_simple < 0.03        # simple law: a few percent
assert abs(results[0.10][0] / results[0.05][0] - 1) < 0.02

n_count, bending, half_depth, p_surface, phi_surface = results[0.10]
# the dilute formula must hold at low filling before its failure is quoted
assert abs(make_density(0.10)(-0.4) / dilute_density(-0.4, 0.10) - 1) < 1e-3
dilute_factor = dilute_density(phi_surface, 0.10) / p_surface
assert dilute_factor > 1

# ---- drain bias: average local overdrive along the channel
drain = 1.0
u0, u1 = overdrive, overdrive - drain


def channel(flow):
    """State: local overdrive and its running integral, unit channel length."""
    return solve_ivp(lambda x, y: [-flow / y[0], y[0]], (0, 1), [u0, 0.0],
                     rtol=1e-10, atol=1e-12).y[:, -1]


flow = brentq(lambda j: channel(j)[0] - u1, 1.0, 50.0)
u_mean = 2 / 3 * (u0**3 - u1**3) / (u0**2 - u1**2)
assert abs(channel(flow)[1] - u_mean) < 1e-6
n_drain = capacitance * u_mean / q

# ---- free and trapped holes in the first molecular layer
layer_nm = 1.5
layer_sites = sites * layer_nm * 1e14          # cm^-2
traps = 0.01 * layer_sites
trap_depth = 0.15                              # eV
K = np.exp(-trap_depth / kT)
a = 1 - K
b = traps - n_simple + K * (n_simple + layer_sites)
c = -K * n_simple * layer_sites
free = (-b + np.sqrt(b * b - 4 * a * c)) / (2 * a)
fermi = brentq(lambda m: (layer_sites * expit(m / kT)
               + traps * expit((m + trap_depth) / kT)) / n_simple - 1, -1, 0.5)
assert abs(layer_sites * expit(fermi / kT) / free - 1) < 1e-6

# ---- oxide field and tunnelling through a triangular barrier
field = overdrive / (oxide_nm * 1e-7)          # V/cm
breakdown = 10e6                               # V/cm, rough
barrier, mass_ratio = 3.0, 0.4                 # eV, free-electron masses (rough)
mass = mass_ratio * const.m_e
field_si = field * 100
exponent = (4 * np.sqrt(2 * mass) * (barrier * q)**1.5
            / (3 * const.hbar * q * field_si))
exit_nm = barrier / field_si * 1e9
assert exit_nm < oxide_nm                      # barrier is triangular
wkb = quad(lambda s: 2 * np.sqrt(2 * mass * q * barrier * (1 - s))
           / const.hbar, 0, 1)[0] * exit_nm * 1e-9
assert abs(wkb / exponent - 1) < 1e-6
assert field < 0.1 * breakdown

# ---- printed numbers
print(f"gate capacitance: {capacitance*1e9:.1f} nF/cm2")
print(f"overdrive: {overdrive:.1f} V")
print(f"elementary charge: {q:.4e} C")
print(f"induced charge: {charge*1e6:.3f} uC/cm2")
print(f"induced carriers: {n_simple:.4e} cm^-2")
print(f"induced carriers: {n_simple*1e4:.4e} m^-2")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"oxide relative permittivity: {eps_oxide:.1f}")
print(f"oxide thickness: {oxide_nm:.1f} nm")
print(f"film thickness: {film_nm:.0f} nm")
print(f"film relative permittivity: {eps_film:.1f}")
print(f"molecular sites: {sites*1e21:.1e} cm^-3")
print(f"offset of state centre from Fermi level: {level_offset:.2f} eV")
print(f"sheet density defining threshold: {threshold_sheet:.1e} cm^-2")
for width, r in results.items():
    print(f"disorder {width:.2f} eV: counted added holes {r[0]:.4e} cm^-2")
    print(f"disorder {width:.2f} eV: extra band bending {r[1]:.3f} V")
    print(f"disorder {width:.2f} eV: shortfall {100*(1-r[0]/n_simple):.2f} %")
print(f"depth holding half the holes (0.10 eV): {half_depth:.2f} nm")
print(f"hole density at oxide (0.10 eV): {p_surface*1e21:.2e} cm^-3")
print(f"dilute formula too high there by factor: {dilute_factor:.1f}")
print(f"drain voltage: {drain:.1f} V")
print(f"mean overdrive along channel: {u_mean:.3f} V")
print(f"mean carriers with drain bias: {n_drain:.4e} cm^-2")
print(f"reduction by drain bias: {100*(1-n_drain/n_simple):.2f} %")
print(f"carriers per volt of threshold error: {capacitance/q:.3e} cm^-2")
print(f"relative change per volt: {100/overdrive:.1f} %")
print(f"first layer thickness: {layer_nm:.1f} nm")
print(f"sites in first layer: {layer_sites:.2e} cm^-2")
print(f"traps in first layer: {traps:.2e} cm^-2")
print(f"trap depth: {trap_depth:.2f} eV")
print(f"trap factor K: {K:.3e} (no unit)")
print(f"free holes with traps: {free:.3e} cm^-2")
print(f"trapped holes: {n_simple-free:.3e} cm^-2")
print(f"free share: {100*free/n_simple:.1f} %")
print(f"oxide field from overdrive: {field/1e6:.3f} MV/cm")
print(f"rough breakdown field: {breakdown/1e6:.0f} MV/cm")
print(f"field as share of breakdown: {100*field/breakdown:.1f} %")
print(f"tunnel barrier: {barrier:.1f} eV")
print(f"tunnel mass: {mass_ratio:.1f} electron masses")
print(f"tunnel path length: {exit_nm:.1f} nm")
print(f"tunnelling exponent: {exponent:.0f} (no unit)")
print("success")
```

Output:

```
gate capacitance: 10.0 nF/cm2
overdrive: 20.0 V
elementary charge: 1.6022e-19 C
induced charge: 0.200 uC/cm2
induced carriers: 1.2483e+12 cm^-2
induced carriers: 1.2483e+16 m^-2
temperature: 300 K
thermal energy kT: 0.02585 eV
oxide relative permittivity: 3.9
oxide thickness: 345.3 nm
film thickness: 50 nm
film relative permittivity: 3.0
molecular sites: 3.0e+21 cm^-3
offset of state centre from Fermi level: 0.60 eV
sheet density defining threshold: 1.0e+10 cm^-2
disorder 0.10 eV: counted added holes 1.2322e+12 cm^-2
disorder 0.10 eV: extra band bending 0.259 V
disorder 0.10 eV: shortfall 1.29 %
disorder 0.05 eV: counted added holes 1.2341e+12 cm^-2
disorder 0.05 eV: extra band bending 0.228 V
disorder 0.05 eV: shortfall 1.14 %
depth holding half the holes (0.10 eV): 0.91 nm
hole density at oxide (0.10 eV): 1.30e+19 cm^-3
dilute formula too high there by factor: 5.2
drain voltage: 1.0 V
mean overdrive along channel: 19.504 V
mean carriers with drain bias: 1.2174e+12 cm^-2
reduction by drain bias: 2.48 %
carriers per volt of threshold error: 6.242e+10 cm^-2
relative change per volt: 5.0 %
first layer thickness: 1.5 nm
sites in first layer: 4.50e+14 cm^-2
traps in first layer: 4.50e+12 cm^-2
trap depth: 0.15 eV
trap factor K: 3.021e-03 (no unit)
free holes with traps: 3.424e+11 cm^-2
trapped holes: 9.059e+11 cm^-2
free share: 27.4 %
oxide field from overdrive: 0.579 MV/cm
rough breakdown field: 10 MV/cm
field as share of breakdown: 5.8 %
tunnel barrier: 3.0 eV
tunnel mass: 0.4 electron masses
tunnel path length: 51.8 nm
tunnelling exponent: 388 (no unit)
success
```
